# Why Divacancy Spins in SiC Can Outlive NV Spins in Diamond: a numerical check

```python
"""Why nuclear spins spoil a divacancy in natural 4H-SiC later than an NV in diamond.

Result under test: the ensemble Hahn echo is exp(-F(t)), where F sums the losses
of pairs of LIKE nuclei; unlike pairs are detuned by the field. For weakly coupled
like pairs F = (t/T2)**(11/4).
Symbols: gamma = signed gyromagnetic ratio (rad/s/T), tau = half the echo time t,
r = distance within a nuclear pair, R = distance from the defect, f = abundance,
A = hyperfine shift, m = electron level (0 or -1). Lengths in nm, rates in rad/s.
Lattice constants, abundances and nuclear moments are rough typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.spatial import cKDTree
from scipy.special import gamma as gamma_function

rng = np.random.default_rng(7)
TWO_PI = 2 * np.pi
G_E = -sc.physical_constants["electron gyromag. ratio"][0]
G_C, G_SI = TWO_PI * 10.71e6, -TWO_PI * 8.47e6
F_C, F_SI = 0.011, 0.047
A_DIA, A_SIC, C_SIC = 0.357, 0.307, 1.005
FIELD, TEMPERATURE, LEVEL = 0.2, 300.0, -1
R_BATH, R_BIG, CUT, CUT_BIG, CORE = 5.0, 6.0, 1.2, 1.6, 0.6
TIMES = np.geomspace(0.15e-3, 5e-3, 16)


def dipole(g1, g2):
    """Dipole constant in rad/s nm^3."""
    return sc.mu_0 / (4 * np.pi) * sc.hbar * g1 * g2 * 1e27


def diamond_lattice(radius):
    k = np.arange(-int(radius / A_DIA) - 2, int(radius / A_DIA) + 3)
    cells = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    pos = A_DIA * (cells[:, None, :] + basis[None]).reshape(-1, 3)
    axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    pos = pos @ axes.T
    return pos[np.linalg.norm(pos, axis=1) < radius]


def sic_lattice(radius):
    """Silicon and carbon sites of 4H-SiC, stacking ABCB along z."""
    n = int(1.2 * radius / A_SIC) + 3
    k = np.arange(-n, n + 1)
    layers = np.arange(-4 * int(radius / C_SIC + 2), 4 * int(radius / C_SIC + 2))
    i, j, q = [x.ravel() for x in np.meshgrid(k, k, layers)]
    shift = np.array([0, 1, 2, 1])[q % 4] / 3
    x = A_SIC * ((i + shift) + (j + shift) / 2)
    y = A_SIC * np.sqrt(3) / 2 * (j + shift)
    silicon = np.column_stack([x, y, q * C_SIC / 4])
    carbon = silicon + np.array([0, 0, 3 * C_SIC / 16])
    return [s[np.linalg.norm(s, axis=1) < radius] for s in (silicon, carbon)]


def without(sites, missing):
    return sites[np.linalg.norm(sites - np.array(missing), axis=1) > 1e-3]


def hyperfine(pos, gam):
    dist = np.linalg.norm(pos, axis=1)
    return dipole(G_E, gam) * (1 - 3 * (pos[:, 2] / dist) ** 2) / dist ** 3


def block_loss(coupling, det0, det1, taus):
    """Echo loss of a two-level block, detuned by det0 or det1."""
    x, d0, d1 = coupling[:, None], det0[:, None], det1[:, None]
    s0 = np.sinc(np.hypot(x, d0) * taus / TWO_PI)
    s1 = np.sinc(np.hypot(x, d1) * taus / TWO_PI)
    return (x * (d1 - d0) * (taus / 2) ** 2 * s0 * s1) ** 2


def pair_echo(pos, gam, taus, field, cut, like=True):
    """Product of the echoes of all like (or all unlike) pairs closer than cut."""
    pairs = cKDTree(pos).query_pairs(cut, output_type="ndarray")
    i, j = pairs[:, 0], pairs[:, 1]
    keep = (gam[i] == gam[j]) == like
    i, j = i[keep], j[keep]
    shift = hyperfine(pos, gam)
    sep = pos[i] - pos[j]
    r = np.linalg.norm(sep, axis=1)
    cos2 = (sep[:, 2] / r) ** 2
    d = dipole(gam[i], gam[j]) / r ** 3
    zi, zj = -gam[i] * field, -gam[j] * field
    loss = block_loss(-d * (1 - 3 * cos2) / 2, zi - zj,
                      zi - zj + LEVEL * (shift[i] - shift[j]), taus)
    if not like:
        loss = loss + block_loss(1.5 * d * (1 - cos2), zi + zj,
                                 zi + zj + LEVEL * (shift[i] + shift[j]), taus)
    return np.prod(1 - loss, axis=0)


def exact_echo(h0, h1, tau):
    def propagator(h):
        e, v = np.linalg.eigh(h)
        return (v * np.exp(-1j * e * tau)) @ v.conj().T
    u0, u1 = propagator(h0), propagator(h1)
    return np.trace((u0 @ u1).conj().T @ (u1 @ u0)).real / len(h0)


def full_pair_echo(pos, gam, tau, field):
    """Two nuclei with the complete dipole tensor, nothing dropped between them."""
    s = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
         np.diag([0.5, -0.5])]
    one = [np.kron(a, np.eye(2)) for a in s]
    two = [np.kron(np.eye(2), a) for a in s]
    sep = pos[0] - pos[1]
    r = np.linalg.norm(sep)
    n = sep / r
    along1 = sum(n[k] * one[k] for k in range(3))
    along2 = sum(n[k] * two[k] for k in range(3))
    dot = sum(one[k] @ two[k] for k in range(3))
    mutual = dipole(gam[0], gam[1]) / r ** 3 * (dot - 3 * along1 @ along2)
    a = hyperfine(pos, gam)
    h = [mutual + (-gam[0] * field + m * a[0]) * one[2]
         + (-gam[1] * field + m * a[1]) * two[2] for m in (0, LEVEL)]
    return exact_echo(h[0], h[1], tau)


def cluster_echo(pos, gam, tau):
    """Exact echo of several like nuclei with all their mutual secular couplings."""
    n = len(pos)
    states = np.arange(2 ** n)
    up = (states[:, None] >> np.arange(n)) & 1
    sz = up - 0.5
    mutual = np.zeros((2 ** n, 2 ** n))
    for i in range(n):
        for j in range(i):
            sep = pos[i] - pos[j]
            r = np.linalg.norm(sep)
            d = dipole(gam[i], gam[j]) * (1 - 3 * (sep[2] / r) ** 2) / r ** 3
            mutual[states, states] += d * sz[:, i] * sz[:, j]
            flip = states[up[:, i] != up[:, j]]
            mutual[flip, flip ^ ((1 << i) | (1 << j))] -= d / 4
    return exact_echo(mutual, mutual + np.diag(LEVEL * sz @ hyperfine(pos, gam)), tau)


def crossing(exponent, times):
    """First time at which the exponent reaches one (log-log interpolation)."""
    k = int(np.argmax(exponent >= 1))
    assert k > 0, "1/e point outside the time window"
    y0, y1 = np.log(exponent[k - 1:k + 1])
    x0, x1 = np.log(times[k - 1:k + 1])
    return np.exp(x0 - y0 * (x1 - x0) / (y1 - y0))


def sampled_t2(echoes):
    return crossing(-np.log(np.clip(np.mean(echoes, axis=0), 1e-9, None)), TIMES)


def sampling_error(echoes):
    n = len(echoes)
    return np.std([sampled_t2(echoes[rng.integers(0, n, n)]) for _ in range(200)])


# ---- averaged law: angular factor G and radial factor S
nodes, weights = np.polynomial.legendre.leggauss(160)
phi = (np.arange(160) + 0.5) * TWO_PI / 160
cz, ph = np.meshgrid(nodes, phi, indexing="ij")
cos_grid = np.linspace(0, 1, 41)
g_table = []
for c in cos_grid:
    proj = np.sqrt(1 - c * c) * np.sqrt(1 - cz ** 2) * np.cos(ph) + c * cz
    slope_angle = 2 * proj - 6 * cz * c - 5 * (1 - 3 * cz ** 2) * proj
    g_table.append(np.sum(weights[:, None] * np.abs(slope_angle) ** 0.75) * TWO_PI / 160)
g_table = np.array(g_table)
v_grid = 40 * np.linspace(0, 1, 121) ** 2
w = np.linspace(1e-3, 400 ** 0.25, 8000)
total2 = w[None, :] ** 8 + v_grid[:, None] ** 2
s_table = trapezoid(4 * w ** 4 * np.sin(np.sqrt(total2) / 2) ** 2 / total2, w, axis=1)
s_table += 0.5 * 4 / 3 * 400 ** -0.75
S_ZERO = -0.5 * gamma_function(-0.75) * np.cos(3 * np.pi / 8)
assert abs(s_table[0] / S_ZERO - 1) < 2e-3


def neighbours(sites, starts):
    out = []
    for start in starts:
        origin = sites[np.argmin(np.linalg.norm(sites - np.array(start), axis=1))]
        sep = sites - origin
        r = np.linalg.norm(sep, axis=1)
        out.append(sep[(r > 1e-3) & (r < CUT)])
    return np.vstack(out), len(starts)


def law_exponent(times, shell, site_density, f, gam, weak=False):
    sep, n_start = shell
    r = np.linalg.norm(sep, axis=1)
    c = np.abs(sep[:, 2]) / r
    tau = np.asarray(times)[:, None] / 2
    v = np.abs(dipole(gam, gam) * (1 - 3 * c ** 2)) / (2 * r ** 3) * tau
    near = 0.25 * (abs(dipole(G_E, gam)) * r * tau) ** 0.75
    near = near * np.interp(c, cos_grid, g_table)
    if weak:
        factor = S_ZERO * v ** 2 / 4
    else:
        factor = np.sin(v / 2) ** 2 * np.interp(v, v_grid, s_table)
    return 0.5 * site_density * f ** 2 * np.sum(near * factor, axis=1) / n_start


# ---- lattices
diamond = diamond_lattice(R_BIG)
silicon, carbon = sic_lattice(R_BIG)
n_dia = 8 / A_DIA ** 3
n_sub = 4 / (A_SIC ** 2 * np.sqrt(3) / 2 * C_SIC)
shell_dia = neighbours(diamond, [[0, 0, 0]])
layer_starts = [[0, 0, k * C_SIC / 4] for k in range(4)]
shell_si = neighbours(silicon, layer_starts)
shell_c = neighbours(carbon, [[0, 0, k * C_SIC / 4 + 3 * C_SIC / 16] for k in range(4)])
volume = 4 / 3 * np.pi * R_BIG ** 3
assert abs(len(diamond) / volume / n_dia - 1) < 0.02
assert abs(len(silicon) / volume / n_sub - 1) < 0.02
near_dia = np.linalg.norm(shell_dia[0], axis=1).min()
near_si = np.linalg.norm(shell_si[0], axis=1).min()
near_unlike = cKDTree(carbon).query([0, 0, 0])[0]
diamond = without(without(diamond, [0, 0, 0]), [0, 0, A_DIA * np.sqrt(3) / 4])
silicon = without(silicon, [0, 0, 0])
carbon = without(carbon, [0, 0, 3 * C_SIC / 16])

# ---- pair formula against full diagonalization, over a range of times
tau_test = 0.65e-3
tau_range = np.append(np.linspace(0.1e-3, 1e-3, 39), tau_test)
# the two nuclei must feel different hyperfine shifts, or the pair is harmless
pos_like = np.array([[1.2, 0.3, 1.0], [1.2 + 0.307 * 0.6, 0.3, 1.0 - 0.307 * 0.8]])
g_like = np.array([G_SI, G_SI])
like_full = np.array([full_pair_echo(pos_like, g_like, t, FIELD) for t in tau_range])
like_formula = pair_echo(pos_like, g_like, tau_range, FIELD, 1.0)
assert np.max(np.abs(like_full - like_formula)) < 1e-3
assert np.max(1 - like_full) > 5e-3
# across the field the tensor has no single-flip terms, so the formula is complete
pos_flat = np.array([[2.5, 0.0, 0.5], [2.5, near_unlike, 0.5]])
g_mixed = np.array([G_SI, G_C])
low_field = 0.5e-3
flat_full = np.array([full_pair_echo(pos_flat, g_mixed, t, low_field) for t in tau_range])
flat_formula = pair_echo(pos_flat, g_mixed, tau_range, low_field, 1.0, False)
assert np.max(np.abs(flat_full - flat_formula)) < 1e-7
assert np.max(1 - flat_full) > 1e-3
pos_tilt = np.array([[2.5, 0.0, 0.5], [2.5, 0.6 * near_unlike, 0.5 + 0.8 * near_unlike]])
unlike_loss = max(1 - full_pair_echo(pos_tilt, g_mixed, t, FIELD) for t in tau_range)
assert unlike_loss < 1e-4

# ---- independent pairs against exact seven-spin dynamics
ball = silicon[np.linalg.norm(silicon - np.array([1.4, 0, 1.4]), axis=1) < 0.7]
exact_loss, product_loss = [], []
for _ in range(16):
    chosen = ball[rng.choice(len(ball), 7, replace=False)]
    g7 = np.full(7, G_SI)
    exact_loss.append(1 - cluster_echo(chosen, g7, tau_test))
    product_loss.append(1 - pair_echo(chosen, g7, np.array([tau_test]), FIELD, 2.0)[0])
# three-body terms are left out of the product; the ball is denser than the real bath
assert abs(np.mean(product_loss) / np.mean(exact_loss) - 1) < 0.15


# ---- random baths
def draw(sites, f):
    return sites[rng.random(len(sites)) < f]


def like_echo(pos, g, radius=R_BATH, cut=CUT, core=0.0):
    dist = np.linalg.norm(pos, axis=1)
    pos = pos[(dist < radius) & (dist > core)]
    return pair_echo(pos, np.full(len(pos), g), TIMES / 2, FIELD, cut)


N_BATH, N_HYPO, N_SCAN, N_CONV = 140, 60, 40, 24
FIELDS = [0.0, 1e-4, 1e-3, 1e-2, FIELD]
e_dia, e_si, e_sic, e_open, e_one = [], [], [], [], []
scan = []
conv = {"dia": [], "sic": []}
for number in range(N_BATH):
    p_dia, p_si, p_c = draw(diamond, F_C), draw(silicon, F_SI), draw(carbon, F_C)
    l_dia, l_si, l_c = like_echo(p_dia, G_C), like_echo(p_si, G_SI), like_echo(p_c, G_C)
    mixed = np.vstack([p_si, p_c])
    g_all = np.r_[np.full(len(p_si), G_SI), np.full(len(p_c), G_C)]
    inside = np.linalg.norm(mixed, axis=1) < R_BATH
    mixed, g_all = mixed[inside], g_all[inside]
    cross = pair_echo(mixed, g_all, TIMES / 2, FIELD, CUT, False)
    e_dia.append(l_dia)
    e_si.append(l_si)
    e_sic.append(l_si * l_c * cross)
    if number < N_HYPO:
        cross_open = pair_echo(mixed, g_all, TIMES / 2, 0.0, CUT, False)
        e_open.append(l_si * l_c * cross_open)
        e_one.append(like_echo(mixed, G_SI))
    if number < N_SCAN:
        scan.append([pair_echo(mixed, g_all, np.array([0.5e-3]), b, CUT, False)[0]
                     for b in FIELDS])
    if number < N_CONV:
        conv["dia"].append([l_dia, like_echo(p_dia, G_C, R_BIG, CUT_BIG),
                            like_echo(p_dia, G_C, core=CORE)])
        conv["sic"].append([l_si * l_c,
                            like_echo(p_si, G_SI, R_BIG, CUT_BIG)
                            * like_echo(p_c, G_C, R_BIG, CUT_BIG),
                            like_echo(p_si, G_SI, core=CORE) * like_echo(p_c, G_C, core=CORE)])
e_dia, e_si, e_sic, e_open, e_one = map(np.array, (e_dia, e_si, e_sic, e_open, e_one))
t_dia, t_sic = sampled_t2(e_dia), sampled_t2(e_sic)
err_dia, err_sic = sampling_error(e_dia), sampling_error(e_sic)
t_open, t_one = sampled_t2(e_open), sampled_t2(e_one)
scan_loss = 1 - np.mean(scan, axis=0)
shifts = {}
for key, data in conv.items():
    ref, big, bare = [sampled_t2(np.array(data)[:, k]) for k in range(3)]
    shifts[key] = (100 * (big / ref - 1), 100 * (bare / ref - 1))
    assert abs(shifts[key][0]) < 5
assert t_sic - t_dia > 3 * np.hypot(err_dia, err_sic)
assert t_one < t_sic and t_open < t_sic
assert scan_loss[-1] < 0.01 < scan_loss[0]

window = (TIMES > 0.5e-3) & (TIMES < 1.6e-3)
power_si, power_dia = [np.polyfit(np.log(TIMES[window]),
                                  np.log(-np.log(e.mean(axis=0)[window])), 1)[0]
                       for e in (e_si, e_dia)]
assert abs(power_si - 11 / 4) < 0.35

# ---- averaged law and chain of causes
fine = np.geomspace(0.1e-3, 5e-3, 80)
x_dia = law_exponent(fine, shell_dia, n_dia, F_C, G_C)
x_si = law_exponent(fine, shell_si, n_sub, F_SI, G_SI)
x_c = law_exponent(fine, shell_c, n_sub, F_C, G_C)
law_dia, law_si, law_c, law_sic = [crossing(x, fine) for x in (x_dia, x_si, x_c, x_si + x_c)]
f_same = F_C * n_dia / n_sub
chain_spacing = crossing(law_exponent(fine, shell_si, n_sub, f_same, G_C), fine)
chain_density = crossing(law_exponent(fine, shell_si, n_sub, F_SI, G_C), fine)
one_ms = np.array([1e-3])
weak_sum = (law_exponent(one_ms, shell_si, n_sub, F_SI, G_SI, True)
            + law_exponent(one_ms, shell_c, n_sub, F_C, G_C, True))[0]
closed_sic = 1e-3 * weak_sum ** (-4 / 11)
# sampling noise limits the agreement
assert abs(law_dia / t_dia - 1) < 0.12 and abs(law_sic / t_sic - 1) < 0.12
assert abs(closed_sic / t_sic - 1) < 0.12
assert chain_spacing > law_dia and law_si > chain_density


# ---- sizes of neglected effects
def modulation(sites, f, g):
    dist = np.linalg.norm(sites, axis=1)
    s, dist = sites[dist > CORE], dist[dist > CORE]
    c = s[:, 2] / dist
    side = 3 * dipole(G_E, g) * c * np.sqrt(1 - c * c) / dist ** 3
    return f * np.sum((side / (g * FIELD)) ** 2) / 2


mod_dia = modulation(diamond, F_C, G_C)
mod_sic = modulation(silicon, F_SI, G_SI) + modulation(carbon, F_C, G_C)
ZFS_DIA, ZFS_SIC = 2.87e9, 1.3e9
gap = min(abs(z - abs(G_E) * FIELD / TWO_PI) for z in (ZFS_DIA, ZFS_SIC))
mediated = dipole(G_E, G_C) ** 2 / (TWO_PI * gap) / TWO_PI
polarization = sc.hbar * G_C * FIELD / (2 * sc.k * TEMPERATURE)
stray = dipole(G_E, G_E) * 1e-6 / TWO_PI


def mean_nearest(density):
    return gamma_function(4 / 3) * (4 * np.pi * density / 3) ** (-1 / 3)


print(f"field {FIELD*1e3:.0f} mT, temperature {TEMPERATURE:.0f} K")
print(f"gamma/2pi: 13C {G_C/TWO_PI/1e6:.2f}, 29Si {G_SI/TWO_PI/1e6:.2f} MHz/T")
print(f"abundance: 13C {100*F_C:.1f} %, 29Si {100*F_SI:.1f} %")
print(f"lattice: diamond a {A_DIA} nm; 4H-SiC a {A_SIC}, c {C_SIC} nm")
print(f"density 13C in diamond {n_dia*F_C:.3f} nm^-3")
print(f"density 29Si, 13C in SiC {n_sub*F_SI:.3f}, {n_sub*F_C:.3f} nm^-3")
print(f"closest like sites: diamond {near_dia:.3f}, SiC {near_si:.3f} nm")
print(f"closest unlike sites in SiC {near_unlike:.3f} nm")
print(f"mean nearest like nucleus (continuum estimate): diamond 13C {mean_nearest(n_dia*F_C):.3f} nm")
print(f"  same, SiC 29Si {mean_nearest(n_sub*F_SI):.3f}, "
      f"13C {mean_nearest(n_sub*F_C):.3f} nm")
print(f"d/2pi closest pair: diamond CC {dipole(G_C,G_C)/near_dia**3/TWO_PI:.1f} Hz")
print(f"d/2pi closest pair: SiC SiSi {dipole(G_SI,G_SI)/near_si**3/TWO_PI:.1f} Hz")
print(f"|d|/2pi closest pair: SiC SiC {abs(dipole(G_SI,G_C))/near_unlike**3/TWO_PI:.1f} Hz")
print(f"unlike flip-flop mismatch {abs(G_C-G_SI)*FIELD/TWO_PI/1e3:.0f} kHz")
print(f"unlike double-flip mismatch {abs(G_C+G_SI)*FIELD/TWO_PI/1e3:.0f} kHz")
print(f"like pair echo at 1.3 ms: full {like_full[-1]:.6f}, formula {like_formula[-1]:.6f}")
print(f"unlike pair echo, 0.5 mT, 1.3 ms: full {flat_full[-1]:.6f}, "
      f"formula {flat_formula[-1]:.6f}")
print(f"largest loss of a closest unlike pair at 200 mT {unlike_loss:.1e}")
print(f"seven-spin mean loss: exact {np.mean(exact_loss):.4f}, "
      f"pairs {np.mean(product_loss):.4f}")
print(f"S(0): quadrature {s_table[0]:.4f}, closed form {S_ZERO:.4f}")
print(f"random baths sampled {N_BATH}, radius {R_BATH} nm, pair cutoff {CUT} nm")
print(f"T2 diamond, sampled {t_dia*1e3:.3f} +- {err_dia*1e3:.3f} ms")
print(f"T2 SiC, sampled {t_sic*1e3:.3f} +- {err_sic*1e3:.3f} ms")
print(f"ratio SiC/diamond, sampled {t_sic/t_dia:.2f}")
print(f"T2 diamond, averaged law {law_dia*1e3:.3f} ms")
print(f"T2 SiC, averaged law {law_sic*1e3:.3f} ms")
print(f"T2 SiC, closed 11/4 law {closed_sic*1e3:.3f} ms")
print(f"T2 SiC, 29Si alone {law_si*1e3:.3f}, 13C alone {law_c*1e3:.3f} ms (law)")
print(f"power of t in exponent, sampled: SiC 29Si {power_si:.2f}, diamond {power_dia:.2f}")
print(f"chain 0: diamond {law_dia*1e3:.3f} ms")
print(f"chain 1: same density and moment on Si sublattice {chain_spacing*1e3:.3f} ms")
print(f"chain 2: true 29Si density {chain_density*1e3:.3f} ms")
print(f"chain 3: true 29Si moment {law_si*1e3:.3f} ms")
print(f"chain 4: 13C of SiC added {law_sic*1e3:.3f} ms")
print(f"hypothetical SiC cases, averaged over {N_HYPO} baths:")
print(f"  T2 if all nuclei were one species (29Si moment) {t_one*1e3:.3f} ms")
print(f"  T2 if unlike pairs had no Zeeman mismatch {t_open*1e3:.3f} ms")
for b, loss in zip(FIELDS, scan_loss):
    print(f"echo loss by unlike pairs at 1 ms, {b*1e3:.1f} mT: {loss:.2e}")
print(f"T2 shift, radius {R_BIG} nm and cutoff {CUT_BIG} nm: "
      f"diamond {shifts['dia'][0]:+.1f}, SiC {shifts['sic'][0]:+.1f} %")
print(f"T2 shift, no nuclei within {CORE} nm: "
      f"diamond {shifts['dia'][1]:+.1f}, SiC {shifts['sic'][1]:+.1f} %")
print(f"mean echo-modulation loss beyond {CORE} nm: diamond {mod_dia:.1e}, SiC {mod_sic:.1e}")
print(f"zero-field splitting: NV {ZFS_DIA/1e9:.2f}, divacancy {ZFS_SIC/1e9:.2f} GHz")
print(f"electron-mediated coupling of two 13C at 1 nm {mediated:.2f} Hz")
print(f"thermal 13C polarization {polarization:.1e}")
print(f"electron-electron coupling at 1e15 cm^-3 stray spins {stray:.0f} Hz")
print("no test failed")
```

Output:

```
field 200 mT, temperature 300 K
gamma/2pi: 13C 10.71, 29Si -8.47 MHz/T
abundance: 13C 1.1 %, 29Si 4.7 %
lattice: diamond a 0.357 nm; 4H-SiC a 0.307, c 1.005 nm
density 13C in diamond 1.934 nm^-3
density 29Si, 13C in SiC 2.292, 0.536 nm^-3
closest like sites: diamond 0.155, SiC 0.307 nm
closest unlike sites in SiC 0.188 nm
mean nearest like nucleus (continuum estimate): diamond 13C 0.445 nm
  same, SiC 29Si 0.420, 13C 0.682 nm
d/2pi closest pair: diamond CC 2057.4 Hz
d/2pi closest pair: SiC SiSi 164.3 Hz
|d|/2pi closest pair: SiC SiC 903.9 Hz
unlike flip-flop mismatch 3836 kHz
unlike double-flip mismatch 448 kHz
like pair echo at 1.3 ms: full 0.984098, formula 0.984098
unlike pair echo, 0.5 mT, 1.3 ms: full 0.999932, formula 0.999932
largest loss of a closest unlike pair at 200 mT 1.1e-13
seven-spin mean loss: exact 0.0399, pairs 0.0394
S(0): quadrature 0.9250, closed form 0.9250
random baths sampled 140, radius 5.0 nm, pair cutoff 1.2 nm
T2 diamond, sampled 0.927 +- 0.015 ms
T2 SiC, sampled 1.325 +- 0.006 ms
ratio SiC/diamond, sampled 1.43
T2 diamond, averaged law 0.887 ms
T2 SiC, averaged law 1.321 ms
T2 SiC, closed 11/4 law 1.311 ms
T2 SiC, 29Si alone 1.396, 13C alone 2.842 ms (law)
power of t in exponent, sampled: SiC 29Si 2.71, diamond 2.19
chain 0: diamond 0.887 ms
chain 1: same density and moment on Si sublattice 1.056 ms
chain 2: true 29Si density 0.932 ms
chain 3: true 29Si moment 1.396 ms
chain 4: 13C of SiC added 1.321 ms
hypothetical SiC cases, averaged over 60 baths:
  T2 if all nuclei were one species (29Si moment) 0.995 ms
  T2 if unlike pairs had no Zeeman mismatch 0.340 ms
echo loss by unlike pairs at 1 ms, 0.0 mT: 1.00e+00
echo loss by unlike pairs at 1 ms, 0.1 mT: 7.98e-01
echo loss by unlike pairs at 1 ms, 1.0 mT: 1.31e-01
echo loss by unlike pairs at 1 ms, 10.0 mT: 1.04e-03
echo loss by unlike pairs at 1 ms, 200.0 mT: 1.95e-13
T2 shift, radius 6.0 nm and cutoff 1.6 nm: diamond -0.5, SiC -0.7 %
T2 shift, no nuclei within 0.6 nm: diamond +0.9, SiC +0.4 %
mean echo-modulation loss beyond 0.6 nm: diamond 1.9e-03, SiC 2.9e-03
zero-field splitting: NV 2.87, divacancy 1.30 GHz
electron-mediated coupling of two 13C at 1 nm 0.14 Hz
thermal 13C polarization 1.7e-07
electron-electron coupling at 1e15 cm^-3 stray spins 52 Hz
no test failed
```
